# Interface-trap correction for doping profiles from low- and high-frequency capacitance: verification in Python

```python
# Result under test: doping profile of a MOS capacitor whose interface traps follow
# the slow gate sweep but not the probe signal (atomic units, p-type substrate):
#   N(W) = (8 pi/kappa) * factor / (d(C_HF^-2)/dV_G)
#   factor = (1 - C_LF/C_ox) / (1 - C_HF/C_ox)
#   W = (kappa/4 pi) * (1/C_HF - 1/C_ox)
# C_LF, C_HF, C_ox: slow-sweep, probe and oxide capacitance per area; V_G: gate
# voltage; W: depletion depth; kappa: relative permittivity of the semiconductor.
# The device model below works in SI units; the extraction works in atomic units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

q = sc.e
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
nm = 1e-9
per_cm3 = 1e6

# Rough, chosen parameters in the regime of silicon with a poor thermal oxide
temperature = 300.0
kappa_si, kappa_ox = 11.7, 3.9
t_ox = 10 * nm
gap = 1.12                      # eV
n_i = 1e10 * per_cm3
mass_hole_dos = 1.0             # density-of-states mass, electron masses
n_bulk = 6e16 * per_cm3
n_extra = 6e16 * per_cm3
implant_width = 60 * nm
capture = 1e-16 * 1e-4 * 1e5    # cross section times thermal speed, m^3/s

vt = sc.k * temperature / q
eps_si = kappa_si * sc.epsilon_0
eps_ox = kappa_ox * sc.epsilon_0
c_ox = eps_ox / t_ox
n_valence = 2 * (2 * np.pi * mass_hole_dos * sc.m_e * sc.k * temperature
                 / sc.h**2) ** 1.5

x = np.linspace(0, 400 * nm, 801)
h = x[1] - x[0]


def doping_at(depth):
    return n_bulk + n_extra * np.exp(-depth**2 / (2 * implant_width**2))


def tridiagonal_solve(diagonal, rhs):
    bands = np.ones((3, len(diagonal)))
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def carriers(phi):
    return n_bulk * np.exp(-phi / vt), n_i**2 / n_bulk * np.exp(phi / vt)


def solve_poisson(phi_surface, guess, doping, frozen_electrons=None):
    """Potential and |semiconductor charge| per area at fixed surface potential."""
    phi = guess.copy()
    phi[0], phi[-1] = phi_surface, 0.0
    scale = q * h**2 / eps_si
    for _ in range(60):
        p, n = carriers(phi)
        mobile = p + n
        if frozen_electrons is not None:
            n, mobile = frozen_electrons, p
        residual = (phi[2:] - 2 * phi[1:-1] + phi[:-2]
                    + scale * (p - n - doping)[1:-1])
        step = tridiagonal_solve(-2 - scale * mobile[1:-1] / vt, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    p, n = carriers(phi)
    if frozen_electrons is not None:
        n = frozen_electrons
    charge = eps_si * (phi[0] - phi[1]) / h - q * (p - n - doping)[0] * h / 2
    return phi, charge


def linear_response(mobile):
    """Capacitance per area when only the given carriers respond."""
    scale = q * h**2 / (eps_si * vt)
    rhs = np.zeros(len(x) - 2)
    rhs[0] = -1.0
    inner = tridiagonal_solve(-2 - scale * mobile[1:-1], rhs)
    return eps_si * (1 - inner[0]) / h + q * mobile[0] * h / (2 * vt)


def sweep(surface_potentials, doping):
    phi = np.zeros_like(x)
    potentials, charge, c_dep, c_slow, electrons = [], [], [], [], []
    for value in surface_potentials:
        phi, total = solve_poisson(value, phi, doping)
        p, n = carriers(phi)
        potentials.append(phi)
        charge.append(total)
        c_dep.append(linear_response(p))
        c_slow.append(linear_response(p + n))
        electrons.append(trapezoid(n, x))
    return (potentials, np.array(charge), np.array(c_dep),
            np.array(c_slow), np.array(electrons))


def slope(ordinate, abscissa):
    return CubicSpline(abscissa, ordinate)(abscissa, 1)


def extract(v_gate, c_hf, c_lf, oxide):
    """Depth, uncorrected density and correction factor from measured curves."""
    to_au = bohr**2 * hartree / q**2
    v, hf, lf, ox = v_gate * q / hartree, c_hf * to_au, c_lf * to_au, oxide * to_au
    depth = kappa_si / (4 * np.pi) * (1 / hf - 1 / ox) * bohr
    apparent = 8 * np.pi / kappa_si / slope(hf**-2, v) / bohr**3
    return depth, apparent, (1 - lf / ox) / (1 - hf / ox)


def series(a, b):
    return a * b / (a + b)


# Trap distribution over the gap, donor-like below midgap, acceptor-like above
energy = np.linspace(0, gap, 2001)
d_it = (5e11 + 1e12 * np.exp(-((energy - 0.50) / 0.08) ** 2)) * 1e4
psi = np.linspace(0.05, 0.90, 171)
fermi = vt * np.log(n_valence / n_bulk) + psi
occupancy = 1 / (1 + np.exp((energy[None, :] - fermi[:, None]) / vt))
neutral_filling = (energy < gap / 2).astype(float)
trap_charge = q * trapezoid(d_it * (occupancy - neutral_filling), energy, axis=1)
trap_weight = d_it * occupancy * (1 - occupancy) / vt
c_it = q * trapezoid(trap_weight, energy, axis=1)


def at(value):
    return int(np.argmin(np.abs(psi - value)))


# Simulated measurement on the example device
doping = doping_at(x)
potentials, charge, c_dep, c_slow, electrons = sweep(psi, doping)
gate_charge = charge + trap_charge
v_gate = psi + gate_charge / c_ox
c_lf = slope(gate_charge, v_gate)
c_hf = series(c_ox, c_dep)
depth, apparent, factor = extract(v_gate, c_hf, c_lf, c_ox)
corrected = apparent * factor
true = doping_at(depth)
inner = slice(5, -5)
depletion = (psi > 0.199) & (psi < 0.701)
below_inversion = (psi > 0.199) & (psi < 0.601)

# Probe capacitance from its definition: bias step with traps and electrons frozen
k = at(0.70)
frozen = carriers(potentials[k])[1]
dv = 1e-3
q_up = solve_poisson(psi[k] + dv, potentials[k], doping, frozen)[1]
q_down = solve_poisson(psi[k] - dv, potentials[k], doping, frozen)[1]
c_step = (q_up - q_down) / (2 * dv + (q_up - q_down) / c_ox)
assert abs(c_step / c_hf[k] - 1) < 1e-4

# Slow capacitance: charge differentiated along the sweep against the circuit
circuit = series(c_ox, c_slow + c_it)
assert np.max(np.abs(c_lf / circuit - 1)[inner]) < 1e-3

# Gate-voltage extraction against the slope taken versus surface potential
direct = 2 / (q * eps_si * slope(c_dep**-2, psi))
assert np.max(np.abs(corrected / direct - 1)[inner]) < 2e-3

# Input doping is recovered; tolerance covers smoothing over a Debye length
profile_error = np.max(np.abs(corrected / true - 1)[depletion])
apparent_error = np.max(np.abs(apparent / true - 1)[depletion])
assert profile_error < 0.05 < apparent_error

# A trap-free twin of the device needs no correction and gives the same profile
twin = extract(psi + charge / c_ox, c_hf, c_hf, c_ox)[1]
assert np.max(np.abs(corrected / twin - 1)[below_inversion]) < 5e-3

# Overestimate and trap capacitance in terms of the circuit elements
excess = 1 + c_it / (c_ox + c_dep)
assert np.max(np.abs(apparent / corrected / excess - 1)[below_inversion]) < 5e-3
c_it_found = c_ox * (c_lf / (c_ox - c_lf) - c_hf / (c_ox - c_hf))
assert np.max(np.abs(c_it_found / c_it - 1)[below_inversion]) < 1e-2

# Uniform doping: deviation near flat band against its closed form
_, charge_u, c_dep_u, _, _ = sweep(psi, np.full_like(x, n_bulk))
total_u = charge_u + trap_charge
v_u = psi + total_u / c_ox
_, app_u, fac_u = extract(v_u, series(c_ox, c_dep_u), slope(total_u, v_u), c_ox)


def edge_function(u):
    s = -np.expm1(-u)
    return 1 / s - 2 * (u - s) * np.exp(-u) / s**3


window = (psi > 0.07) & (psi < 0.55)
ratio_u = app_u * fac_u / n_bulk
assert np.max(np.abs(ratio_u * edge_function(psi / vt) - 1)[window]) < 5e-3
assert abs(1 / edge_function(0.01) - 3) < 0.03

# Pure depletion model: even a steep profile is returned without smoothing
w = np.linspace(0, 120 * nm, 6001)
steep = 5e16 * per_cm3 * (2 + np.sin(w / (5 * nm)))
q_dep = q * cumulative_trapezoid(steep, w, initial=0)
psi_dep = q / eps_si * cumulative_trapezoid(steep * w, w, initial=0)
q_all = q_dep + 2e-3 * (psi_dep + 0.5 * psi_dep**2)
part = slice(1000, None)
v_dep = (psi_dep + q_all / c_ox)[part]
hf_dep = 1 / (1 / c_ox + w[part] / eps_si)
_, app_d, fac_d = extract(v_dep, hf_dep, slope(q_all[part], v_dep), c_ox)
steep_error = np.max(np.abs(app_d * fac_d / steep[part] - 1)[5:-5])
assert steep_error < 2e-3


# Neglected effect: traps exchange holes with the valence band at the probe frequency
def probe_with_traps(frequency):
    omega = 2 * np.pi * frequency
    tau = 1 / (capture * n_bulk * np.exp(-psi / vt))
    lag = 1 + 1j * omega * tau[:, None] * (1 - occupancy)
    y_trap = 1j * omega * q * trapezoid(trap_weight / lag, energy, axis=1)
    y_semi = 1j * omega * c_dep + y_trap
    return series(1j * omega * c_ox, y_semi).imag / omega


def probe_error(frequency, value):
    _, a, f = extract(v_gate, probe_with_traps(frequency), c_lf, c_ox)
    return (a * f / corrected - 1)[at(value)]


fast_02, fast_03 = probe_error(1e6, 0.20), probe_error(1e6, 0.30)
slow_03 = probe_error(1e4, 0.30)
assert abs(slow_03) > abs(fast_03)

# Profile error in inversion, electrons frozen in place for the probe: at 0.80 V mostly
# the hole-acceptor difference already present in depletion, at 0.88 V mostly the
# potential drop inside the electron layer
inv_080 = (corrected / true - 1)[at(0.80)]
inv_088 = (corrected / true - 1)[at(0.88)]
assert abs(inv_080) < 0.06 and abs(inv_088) > abs(inv_080)

# Other sizes for the example's own numbers
end, mid, m = at(0.70), at(0.40), at(0.40)
p_surface, n_surface = carriers(psi)
slowest = np.max((1 / (capture * (p_surface + n_surface)))[depletion])
generation = capture * n_i * trapezoid(
    d_it / (2 * np.cosh((energy - gap / 2) / vt)), energy)
supply = (trap_charge[end] - trap_charge[mid]) / q + electrons[end] - electrons[mid]
field_ox = np.max(np.abs(gate_charge[depletion])) / eps_ox
field_si = charge[end] / eps_si
barrier = 3.1 - field_ox * t_ox / 2
wkb = 2 * np.sqrt(2 * 0.4 * sc.m_e * barrier * q) / sc.hbar * t_ox
binding = 4 * np.exp(0.045 / vt) / n_valence
p_ionized = (np.sqrt(1 + 4 * binding * n_bulk) - 1) / (2 * binding)
lf_shift = extract(v_gate, c_hf, 1.01 * c_lf, c_ox)[2][m] / factor[m] - 1
ox_shift = extract(v_gate, c_hf, c_lf, 1.01 * c_ox)[2][m] / factor[m] - 1
debye = np.sqrt(eps_si * vt / (q * true[m]))

print(f"temperature {temperature:.0f} K, thermal voltage {vt:.5f} V")
print(f"oxide thickness {t_ox/nm:.1f} nm, kappa oxide {kappa_ox}, silicon {kappa_si}")
print(f"oxide capacitance {c_ox*100:.4f} uF/cm2")
print(f"doping: surface {doping[0]/1e6:.2e}, deep {n_bulk/1e6:.2e} cm^-3, "
      f"Gaussian width {implant_width/nm:.0f} nm")
print(f"trap density: lowest {d_it.min()/1e4:.2e}, highest {d_it.max()/1e4:.2e} "
      "cm^-2 eV^-1")
print("trap peak 0.50 eV above valence band" if energy[np.argmax(d_it)].round(2) == 0.5
      else f"trap peak {energy[np.argmax(d_it)]:.3f} eV above valence band")
print("Table: psi_s and V_G in V (flat-band offset left out), W in nm,")
print("C in uF/cm2, N in 1e16 cm^-3")
print("psi_s   V_G     W      C_HF    C_LF    N_app  factor  N_corr N_true")
for value in (0.20, 0.30, 0.40, 0.50, 0.60, 0.70, 0.80):
    j = at(value)
    print(f"{psi[j]:.2f}  {v_gate[j]:7.4f} {depth[j]/nm:6.2f}  {c_hf[j]*100:.5f} "
          f"{c_lf[j]*100:.5f} {apparent[j]/1e22:6.3f}  {factor[j]:.4f} "
          f"{corrected[j]/1e22:6.3f} {true[j]/1e22:6.3f}")
print(f"worked bias psi_s = {psi[m]:.2f} V:")
print(f"  slope d(C_HF^-2)/dV_G {slope(c_hf**-2, v_gate)[m]*1e-4:.4f} cm4/(uF2 V)")
print(f"  1-C_LF/C_ox {1-c_lf[m]/c_ox:.4f}, 1-C_HF/C_ox {1-c_hf[m]/c_ox:.4f}")
print(f"  C_D {c_dep[m]*100:.4f}, C_it {c_it[m]*100:.4f} uF/cm2")
print(f"  C_it from the two curves {c_it_found[m]*100:.4f} uF/cm2")
print(f"  trap density from the two curves {c_it_found[m]/q/1e4:.3e} cm^-2 eV^-1")
print(f"  overestimate N_app/N_corr {apparent[m]/corrected[m]:.4f}")
print(f"  corrected density {corrected[m]*bohr**3:.4e} bohr^-3")
print(f"  Debye length {debye/nm:.2f} nm")
print(f"largest profile error, psi_s 0.2-0.7 V: uncorrected {apparent_error*100:.1f} %, "
      f"corrected {profile_error*100:.2f} %")
print(f"steep profile in pure depletion model: largest error {steep_error*100:.4f} %")
for u in (2.0, 4.0, 8.0):
    print(f"uniform doping, psi_s/kT = {u:.0f}: corrected/true {1/edge_function(u):.4f}")
print(f"error from trap response, 1 MHz: {fast_02*100:.2f} % at 0.20 V, "
      f"{fast_03*100:.3f} % at 0.30 V")
print(f"error from trap response, 10 kHz: {slow_03*100:.2f} % at 0.30 V")
print(f"profile error in inversion, electrons frozen: {inv_080*100:.2f} % at 0.80 V, "
      f"{inv_088*100:.2f} % at 0.88 V")
print(f"longest trap capture time in depletion {slowest:.3f} s")
print(f"electron supply time at fully depleted rate (equilibrium takes far longer), 0.40 to 0.70 V: {supply/generation:.2f} s")
print(f"largest oxide field {field_ox/1e8:.3f} MV/cm, silicon {field_si/1e8:.3f} MV/cm")
print(f"oxide tunnelling: log10 of transmission {-wkb/np.log(10):.1f}")
print(f"hole degeneracy shift {doping[0]/n_valence/2**1.5*100:.2f} %")
print(f"neutral acceptors in undepleted bulk {(1-p_ionized/n_bulk)*100:.1f} %")
print(f"effect on N of +1 % in C_LF: {lf_shift*100:.2f} %")
print(f"effect on correction factor of +1 % in C_ox: {ox_shift*100:.2f} %")
print("every check passed")
```

Running it gives:

```
temperature 300 K, thermal voltage 0.02585 V
oxide thickness 10.0 nm, kappa oxide 3.9, silicon 11.7
oxide capacitance 0.3453 uF/cm2
doping: surface 1.20e+17, deep 6.00e+16 cm^-3, Gaussian width 60 nm
trap density: lowest 5.00e+11, highest 1.50e+12 cm^-2 eV^-1
trap peak 0.50 eV above valence band
Table: psi_s and V_G in V (flat-band offset left out), W in nm,
C in uF/cm2, N in 1e16 cm^-3
psi_s   V_G     W      C_HF    C_LF    N_app  factor  N_corr N_true
0.20   0.3456  47.50  0.13367 0.16489 12.104  0.8525 10.319 10.386
0.30   0.5411  59.63  0.11558 0.17571 13.033  0.7383  9.622  9.662
0.40   0.7440  70.31  0.10328 0.16599 12.189  0.7409  9.031  9.020
0.50   0.9204  80.12  0.09408 0.13510 10.175  0.8367  8.514  8.460
0.60   1.0801  89.33  0.08681 0.12525  9.476  0.8513  8.067  7.981
0.70   1.2355  98.10  0.08087 0.12119  9.070  0.8475  7.687  7.576
0.80   1.3913 106.49  0.07590 0.13516  9.507  0.7800  7.416  7.242
worked bias psi_s = 0.40 V:
  slope d(C_HF^-2)/dV_G 98.8571 cm4/(uF2 V)
  1-C_LF/C_ox 0.5193, 1-C_HF/C_ox 0.7009
  C_D 0.1473, C_it 0.1723 uF/cm2
  C_it from the two curves 0.1723 uF/cm2
  trap density from the two curves 1.075e+12 cm^-2 eV^-1
  overestimate N_app/N_corr 1.3497
  corrected density 1.3382e-08 bohr^-3
  Debye length 13.61 nm
largest profile error, psi_s 0.2-0.7 V: uncorrected 40.5 %, corrected 1.46 %
steep profile in pure depletion model: largest error 0.0001 %
uniform doping, psi_s/kT = 2: corrected/true 1.4681
uniform doping, psi_s/kT = 4: corrected/true 1.1089
uniform doping, psi_s/kT = 8: corrected/true 1.0044
error from trap response, 1 MHz: -2.58 % at 0.20 V, -0.110 % at 0.30 V
error from trap response, 10 kHz: -11.05 % at 0.30 V
profile error in inversion, electrons frozen: 2.40 % at 0.80 V, 15.47 % at 0.88 V
longest trap capture time in depletion 0.050 s
electron supply time at fully depleted rate (equilibrium takes far longer), 0.40 to 0.70 V: 0.42 s
largest oxide field 0.535 MV/cm, silicon 0.152 MV/cm
oxide tunnelling: log10 of transmission -47.4
hole degeneracy shift 0.17 %
neutral acceptors in undepleted bulk 4.9 %
effect on N of +1 % in C_LF: -0.93 %
effect on correction factor of +1 % in C_ox: 0.49 %
every check passed
```
